# Thermal mismatch strain from Einstein expansion coefficients and Bose occupations: a program that tests the result

```python
"""
Thermal mismatch strain of a film bonded to a thick substrate.

Result under test: if each expansion coefficient is A * c(q / kT), with c the
Einstein heat capacity per oscillator in units of k, the logarithmic film
strain built up between T0 (strain-free) and T is
    e = w_s [n_s(T) - n_s(T0)] - w_f [n_f(T) - n_f(T0)],   w = A q / k.
A: high-temperature expansion coefficient (1/K); q: oscillator quantum (eV);
n: Bose occupation; k: Boltzmann constant (eV/K); f: film; s: substrate.
Tension is positive. Material inputs are rough values for Ge on Si.
"""
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar

K_B = constants.k / constants.e
EV = constants.e

# Rough inputs: germanium film, silicon substrate
A_F, Q_F = 7.0e-6, 0.037
A_S, Q_S = 4.4e-6, 0.064
T_GROW, T_USE, T_COLD, T_FREEZE = 900.0, 300.0, 77.0, 750.0
C11_F, C12_F, LATTICE_F = 129.0, 48.0, 5.66      # GPa, GPa, angstrom
C11_S, C12_S, LATTICE_S = 166.0, 64.0, 5.43
H_F, H_S = 1000.0, 700000.0                      # nm
B_PRIME = 4.0                                    # pressure slope of bulk modulus
FRACTURE_ENERGY = 2.0                            # J/m^2
A_SOFT, Q_SOFT = -1.0e-6, 0.016                  # cold negative mode of Si
UNRELAXED = 0.01                                 # fraction of lattice misfit


def bose(q, T):
    return 1.0 / np.expm1(q / (K_B * T))


def free_strain(A, q, T_from, T_to):
    """Closed formula for the integrated expansion of one material."""
    return A * q / K_B * (bose(q, T_to) - bose(q, T_from))


def mismatch(T_from, T_to):
    return (free_strain(A_S, Q_S, T_from, T_to)
            - free_strain(A_F, Q_F, T_from, T_to))


def heat_capacity_levels(q, T):
    """Energy variance of an oscillator by an explicit sum over its levels."""
    T = np.atleast_1d(T)
    level = np.arange(1500)
    x = q / (K_B * T)
    p = np.exp(-np.outer(x, level))
    p /= p.sum(axis=1, keepdims=True)
    mean = p @ level
    return x**2 * (p @ level**2 - mean**2)


NODES, WEIGHTS = np.polynomial.legendre.leggauss(200)


def integrate_expansion(modes, T_from, T_to):
    """Quadrature over temperature of a sum of A * c for (A, q) in modes."""
    T = 0.5 * (T_to + T_from) + 0.5 * (T_to - T_from) * NODES
    alpha = sum(A * heat_capacity_levels(q, T) for A, q in modes)
    return 0.5 * (T_to - T_from) * np.dot(WEIGHTS, alpha)


PAIR = [(A_S, Q_S), (-A_F, Q_F)]

# Test: closed formula against quadrature of level-sum heat capacities
for start, end in [(900., 300.), (900., 77.), (300., 1100.), (150., 20.)]:
    assert abs(integrate_expansion(PAIR, start, end)
               - mismatch(start, end)) < 1e-10

# Test: actual lengths, with expansions enlarged so that exp(e)-1 differs from e
BOOST = 20.0


def length_rates(T, lengths):
    return [BOOST * A_S * heat_capacity_levels(Q_S, T)[0] * lengths[0],
            BOOST * A_F * heat_capacity_levels(Q_F, T)[0] * lengths[1]]


lengths = solve_ivp(length_rates, (T_GROW, T_USE), [1.0, 1.0],
                    rtol=1e-10, atol=1e-12).y[:, -1]
strain_lengths = lengths[0] / lengths[1] - 1
e_boost = BOOST * mismatch(T_GROW, T_USE)
assert abs(strain_lengths - np.expm1(e_boost)) < 1e-7
assert abs(strain_lengths - e_boost) > 1e-4

# Test: high-temperature expansion, including its first quantum correction
hot, warm = 3000.0, 1500.0
numeric = integrate_expansion(PAIR, hot, warm)
classical = (A_S - A_F) * (warm - hot)
correction = ((A_S * Q_S**2 - A_F * Q_F**2) / (12 * K_B**2)
              * (1 / warm - 1 / hot))
assert abs((numeric - classical) / correction - 1) < 0.03

# Test: cooling from high temperature to (nearly) absolute zero
w_f, w_s = A_F * Q_F / K_B, A_S * Q_S / K_B
to_zero = integrate_expansion(PAIR, hot, 1.0)
limit = ((A_F - A_S) * hot - 0.5 * (w_f - w_s)
         + (w_f * Q_F - w_s * Q_S) / (12 * K_B * hot))
assert abs(to_zero - limit) < 2e-7
assert abs(to_zero - (A_F - A_S) * hot) > 5e-5

# Quasi-harmonic crystal: Murnaghan static energy and three modes per atom
mp.mp.dps = 30


def log_volume(stiffness, gamma, q, T):
    """Minimize free energy per atom; stiffness = bulk modulus * atomic volume."""
    kT = mp.mpf(K_B * T)

    def free_energy(s):
        quantum = q * mp.exp(-gamma * s)
        static = stiffness / B_PRIME * (
            mp.exp(s) - mp.exp((1 - B_PRIME) * s) / (1 - B_PRIME))
        return static + 3 * (quantum / 2
                             + kT * mp.log(1 - mp.exp(-quantum / kT)))
    return mp.findroot(lambda s: mp.diff(free_energy, s), (0.01, 0.02))


def quasi_strain(stiffness, gamma, q):
    return float(log_volume(stiffness, gamma, q, T_USE)
                 - log_volume(stiffness, gamma, q, T_GROW)) / 3


def stiffness_ev(c11, c12, lattice):
    bulk = (c11 + 2 * c12) / 3
    return bulk * 1e9 * lattice**3 / 8 * 1e-30 / EV


stiff_f = stiffness_ev(C11_F, C12_F, LATTICE_F)
stiff_s = stiffness_ev(C11_S, C12_S, LATTICE_S)
gamma_f, gamma_s = A_F * stiff_f / K_B, A_S * stiff_s / K_B

# Test: microscopic weight gamma*q/stiffness, with error falling as 1/stiffness
errors = []
for factor in (1.0, 10.0):
    predicted = (gamma_f * Q_F / (factor * stiff_f)
                 * (bose(Q_F, T_USE) - bose(Q_F, T_GROW)))
    errors.append(abs(quasi_strain(factor * stiff_f, gamma_f, Q_F)
                      / predicted - 1))
assert errors[0] < 0.1 and 8 < errors[0] / errors[1] < 12


def biaxial_modulus(c11, c12):
    return c11 + c12 - 2 * c12**2 / c11


# Test: biaxial modulus from relaxing the normal strain at unit in-plane strain
for c11, c12 in [(C11_F, C12_F), (C11_S, C12_S)]:
    relaxed = minimize_scalar(
        lambda z: 0.5 * c11 * (2 + z * z) + c12 * (1 + 2 * z)).fun
    assert abs(relaxed / biaxial_modulus(c11, c12) - 1) < 1e-8

M_F, M_S = biaxial_modulus(C11_F, C12_F), biaxial_modulus(C11_S, C12_S)


def strain_loss_bilayer(thickness_ratio):
    """Fractional loss of mean film strain, from force and moment balance."""
    h = thickness_ratio
    stretch = M_S + M_F * h
    couple = -M_S / 2 + M_F * h**2 / 2
    bend = M_S / 3 + M_F * h**3 / 3
    load = -np.array([M_F * h, M_F * h**2 / 2])
    base, curvature = np.linalg.solve([[stretch, couple], [couple, bend]], load)
    return -(base + curvature * h / 2)


# Test: thin-film limit of the loss
assert abs(strain_loss_bilayer(1e-4) / (4 * M_F / M_S * 1e-4) - 1) < 0.01

# Worked example
e_use = mismatch(T_GROW, T_USE)
e_cold = mismatch(T_GROW, T_COLD)
film_free = free_strain(A_F, Q_F, T_GROW, T_USE)
sub_free = free_strain(A_S, Q_S, T_GROW, T_USE)
alpha_f = A_F * heat_capacity_levels(Q_F, T_USE)[0]
alpha_s = A_S * heat_capacity_levels(Q_S, T_USE)[0]
e_constant = (alpha_s - alpha_f) * (T_USE - T_GROW)
stress = M_F * e_use

# Neglected effects
e_freeze = mismatch(T_FREEZE, T_USE)
residual = UNRELAXED * (LATTICE_S / LATTICE_F - 1)
e_quasi = (quasi_strain(stiff_s, gamma_s, Q_S)
           - quasi_strain(stiff_f, gamma_f, Q_F))
A_HARD = A_S - A_SOFT


def mismatch_two_modes(T_to):
    return (free_strain(A_HARD, Q_S, T_GROW, T_to)
            + free_strain(A_SOFT, Q_SOFT, T_GROW, T_to)
            - free_strain(A_F, Q_F, T_GROW, T_to))


three = [(A_HARD, Q_S), (A_SOFT, Q_SOFT), (-A_F, Q_F)]
assert abs(integrate_expansion(three, T_GROW, T_COLD)
           - mismatch_two_modes(T_COLD)) < 1e-10
alpha_cold = (A_HARD * heat_capacity_levels(Q_S, T_COLD)[0]
              + A_SOFT * heat_capacity_levels(Q_SOFT, T_COLD)[0])
assert alpha_cold < 0
loss = strain_loss_bilayer(H_F / H_S)
h_crack = FRACTURE_ENERGY / (2 * M_F * 1e9 * e_use**2) * 1e9

print("Inputs (rough values, Ge film on Si)")
print(f"quantum film, substrate: {Q_F:.3f}, {Q_S:.3f} eV")
print(f"A film, substrate: {A_F*1e6:.1f}, {A_S*1e6:.1f} 1e-6/K")
print(f"growth, use, cold T: {T_GROW:.0f}, {T_USE:.0f}, {T_COLD:.0f} K")
print(f"C11, C12 film: {C11_F:.0f}, {C12_F:.0f} GPa")
print(f"C11, C12 substrate: {C11_S:.0f}, {C12_S:.0f} GPa")
print(f"lattice film, substrate: {LATTICE_F:.2f}, {LATTICE_S:.2f} angstrom")
print(f"thickness film, substrate: {H_F:.0f}, {H_S:.0f} nm")
print("Mismatch strain")
print(f"q/k film, substrate: {Q_F/K_B:.1f}, {Q_S/K_B:.1f} K")
print(f"weight film, substrate: {w_f*1e3:.4f}, {w_s*1e3:.4f} 1e-3")
print(f"n film at growth, use: {bose(Q_F,T_GROW):.4f}, {bose(Q_F,T_USE):.4f}")
print(f"n substrate at growth, use: {bose(Q_S,T_GROW):.4f}, "
      f"{bose(Q_S,T_USE):.4f}")
print(f"free strain film: {film_free*1e3:.4f} 1e-3")
print(f"free strain substrate: {sub_free*1e3:.4f} 1e-3")
print(f"mismatch strain at use T: {e_use*1e3:.4f} 1e-3")
print(f"same by quadrature: "
      f"{integrate_expansion(PAIR,T_GROW,T_USE)*1e3:.4f} 1e-3")
print(f"mismatch strain at cold T: {e_cold*1e3:.4f} 1e-3")
print(f"alpha at use T film, substrate: {alpha_f*1e6:.3f}, "
      f"{alpha_s*1e6:.3f} 1e-6/K")
print(f"strain with constant alpha: {e_constant*1e3:.4f} 1e-3")
print(f"biaxial modulus film, substrate: {M_F:.1f}, {M_S:.1f} GPa")
print(f"film stress at use T: {stress:.4f} GPa")
print(f"film stress converted: {stress*1e9*1e-30/EV:.3e} eV/angstrom^3")
print("Microscopic weights")
print(f"B*Omega film, substrate: {stiff_f:.2f}, {stiff_s:.2f} eV")
print(f"implied gamma film, substrate: {gamma_f:.3f}, {gamma_s:.3f}")
print(f"relative error, B and 10B: {errors[0]:.5f}, {errors[1]:.5f}")
print("Neglected effects")
print(f"relaxation continues down to: {T_FREEZE:.0f} K")
print(f"strain then left at use T: {e_freeze*1e3:.4f} 1e-3")
print(f"unrelaxed part of lattice misfit: {UNRELAXED*100:.0f} %")
print(f"its strain: {residual*1e3:.4f} 1e-3")
print(f"bulk modulus pressure slope: {B_PRIME:.1f}")
print(f"quasi-harmonic mismatch: {e_quasi*1e3:.4f} 1e-3")
print(f"soft mode quantum: {Q_SOFT:.3f} eV")
print(f"A soft, hard mode: {A_SOFT*1e6:.1f}, {A_HARD*1e6:.1f} 1e-6/K")
print(f"two-mode Si alpha at cold T: {alpha_cold*1e6:.3f} 1e-6/K")
print(f"two-mode mismatch at use T: {mismatch_two_modes(T_USE)*1e3:.4f} 1e-3")
print(f"two-mode mismatch at cold T: "
      f"{mismatch_two_modes(T_COLD)*1e3:.4f} 1e-3")
print(f"strain loss, finite wafer: {loss*100:.3f} %")
print(f"ordinary minus log strain: {(np.expm1(e_use)-e_use)*1e6:.3f} 1e-6")
print(f"fracture energy: {FRACTURE_ENERGY:.1f} J/m^2")
print(f"cracking thickness estimate: {h_crack:.0f} nm")
print("all tests passed")
```

Running it gives:

```
Inputs (rough values, Ge film on Si)
quantum film, substrate: 0.037, 0.064 eV
A film, substrate: 7.0, 4.4 1e-6/K
growth, use, cold T: 900, 300, 77 K
C11, C12 film: 129, 48 GPa
C11, C12 substrate: 166, 64 GPa
lattice film, substrate: 5.66, 5.43 angstrom
thickness film, substrate: 1000, 700000 nm
Mismatch strain
q/k film, substrate: 429.4, 742.7 K
weight film, substrate: 3.0056, 3.2678 1e-3
n film at growth, use: 1.6357, 0.3141
n substrate at growth, use: 0.7798, 0.0918
free strain film: -3.9722 1e-3
free strain substrate: -2.2482 1e-3
mismatch strain at use T: 1.7240 1e-3
same by quadrature: 1.7240 1e-3
mismatch strain at cold T: 2.3567 1e-3
alpha at use T film, substrate: 5.918, 2.704 1e-6/K
strain with constant alpha: 1.9286 1e-3
biaxial modulus film, substrate: 141.3, 180.7 GPa
film stress at use T: 0.2436 GPa
film stress converted: 1.520e-03 eV/angstrom^3
Microscopic weights
B*Omega film, substrate: 10.61, 12.24 eV
implied gamma film, substrate: 0.862, 0.625
relative error, B and 10B: 0.02712, 0.00267
Neglected effects
relaxation continues down to: 750 K
strain then left at use T: 1.3145 1e-3
unrelaxed part of lattice misfit: 1 %
its strain: -0.4064 1e-3
bulk modulus pressure slope: 4.0
quasi-harmonic mismatch: 1.7895 1e-3
soft mode quantum: 0.016 eV
A soft, hard mode: -1.0, 5.4 1e-6/K
two-mode Si alpha at cold T: -0.597 1e-6/K
two-mode mismatch at use T: 1.8068 1e-3
two-mode mismatch at cold T: 2.5697 1e-3
strain loss, finite wafer: 0.446 %
ordinary minus log strain: 1.487 1e-6
fracture energy: 2.0 J/m^2
cracking thickness estimate: 2381 nm
all tests passed
```
